# Why an adiabatic photon-extended Casida equation misses multiphoton polariton states: a program that tests the result

```python
"""
Result under test: with a frequency-independent kernel the photon-extended
Casida equation has one pole per Kohn-Sham single excitation or photon mode.
The exact response of a molecule in a cavity has further, multiphoton poles,
and these require poles in the exact frequency-dependent xc kernel.

Model: one electron on two sites, one mode (hbar = 1, energies in eV)
  H = -t sx + v sz + (p^2 + w^2 q^2)/2 - c q sz + j q,   c = g sqrt(2 w)
t hopping, v site potential, w mode energy, g coupling energy, j static source,
s = <sz> site density difference, chi = response of s to v,
f = xc kernel, S = total strength sum_n 2 Omega_n |<n|sz|0>|^2.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

SX = np.array([[0.0, 1.0], [1.0, 0.0]])
SZ = np.diag([1.0, -1.0])


def exact(t, v, w, g, j=0.0, nmax=40):
    """Diagonalize the coupled system; excitations, moments, expectations."""
    b = np.diag(np.sqrt(np.arange(1.0, nmax)), 1)
    q1 = (b + b.T) / np.sqrt(2 * w)
    one = np.eye(nmax)
    c = g * np.sqrt(2 * w)
    sz, sx, q = np.kron(SZ, one), np.kron(SX, one), np.kron(np.eye(2), q1)
    number = np.kron(np.eye(2), np.diag(np.arange(nmax) + 0.5))
    h = -t * sx + v * sz + w * number - c * np.kron(SZ, q1) + j * q
    e, u = np.linalg.eigh(h)
    ms, mq = u.T @ sz @ u[:, 0], u.T @ q @ u[:, 0]
    return dict(om=e[1:] - e[0], ms=ms[1:], mq=mq[1:], s=ms[0], q=mq[0],
                sx=u[:, 0] @ sx @ u[:, 0])


def casida(gaps, x_trans, f, c, w):
    """Poles of the photon-extended Casida matrix with constant kernel f."""
    gaps, c, w = np.atleast_1d(gaps), np.atleast_1d(c), np.atleast_1d(w)
    strength = np.sqrt(2 * gaps) * np.atleast_1d(x_trans)
    pair = np.diag(gaps**2) + f * np.outer(strength, strength)
    coup = np.outer(strength, c)
    mat = np.block([[pair, coup], [coup.T, np.diag(w**2)]])
    ev = np.linalg.eigvalsh(mat)
    assert ev[0] > 0
    return np.sqrt(ev)


def linearized_motion(h, x, f, c, w):
    """Frequencies of the numerically linearized Maxwell-Kohn-Sham motion."""
    c, w = np.atleast_1d(c), np.atleast_1d(w)
    n, m = len(x), len(w)
    e, u = np.linalg.eigh(h)
    s_ref = x @ u[:, 0]**2

    def rhs(y):
        psi = y[:n] + 1j * y[n:2 * n]
        q, p = y[2 * n:2 * n + m], y[2 * n + m:]
        ds = x @ abs(psi)**2 - s_ref
        dpsi = -1j * (h @ psi - e[0] * psi + x * (f * ds - c @ q) * psi)
        return np.concatenate([dpsi.real, dpsi.imag, p, -w**2 * q + c * ds])

    y0 = np.concatenate([u[:, 0], np.zeros(n + 2 * m)])
    step = 1e-5
    cols = [(rhs(y0 + step * d) - rhs(y0 - step * d)) / (2 * step)
            for d in np.eye(len(y0))]
    freq = np.linalg.eigvals(np.array(cols).T).imag
    return np.sort(freq[freq > 1e-2])  # drops the phase and norm zero modes


# ---------- worked example: exact spectrum ----------
t, v, w, g, a_ang = 0.8, 0.6, 2.0, 0.2, 4.0
c = g * np.sqrt(2 * w)
ex = exact(t, v, w, g)
om, wt = ex["om"], ex["ms"]**2
assert np.allclose(om[:6], exact(t, v, w, g, nmax=60)["om"][:6], atol=1e-9)
assert abs(ex["q"] - c * ex["s"] / w**2) < 1e-9
n_exact = int(np.sum(om < 5.0))
assert n_exact == 4 and np.all(wt[:4] > 1e-6)
S_exact = 4 * t * ex["sx"]
assert abs(np.sum(2 * om * wt) - S_exact) < 1e-8


def chi(x):
    return np.sum(2 * om * wt / (x**2 - om**2))


# ---------- exact Kohn-Sham system and exact adiabatic kernel ----------
def v_ks(s):
    return -t * s / np.sqrt(1 - s**2)


def v_xc(r, v_ext):
    return v_ks(r["s"]) - v_ext + c * r["q"]


s0 = ex["s"]
vs = v_ks(s0)
h_ks = -t * SX + vs * SZ
e_ks, u_ks = np.linalg.eigh(h_ks)
gap_ks = e_ks[1] - e_ks[0]
m_ks = u_ks[:, 1] @ SZ @ u_ks[:, 0]
assert abs(u_ks[:, 0] @ SZ @ u_ks[:, 0] - s0) < 1e-10
S_ks = 2 * gap_ks * m_ks**2
assert abs(S_ks - 2 * gap_ks * (1 - s0**2)) < 1e-10

# the xc potential depends on s only: same s, different static source j
j_test = 0.5
v_same = brentq(lambda y: exact(t, y, w, g, j_test)["s"] - s0, -1, 2, xtol=1e-13)
r_same = exact(t, v_same, w, g, j_test)
assert abs(v_same - v) > 0.01
assert abs(v_xc(r_same, v_same) - v_xc(ex, v)) < 1e-7

dv = 1e-3
rp, rm = exact(t, v + dv, w, g), exact(t, v - dv, w, g)
f_ad = (v_xc(rp, v + dv) - v_xc(rm, v - dv)) / (rp["s"] - rm["s"])


def f_xc(x):
    return (x**2 - gap_ks**2) / S_ks - 1 / chi(x) + c**2 / (w**2 - x**2)


assert abs(f_xc(0.0) - f_ad) < 1e-4

# ---------- adiabatic poles ----------
pole_0 = casida(gap_ks, m_ks, 0.0, c, w)
pole_ad = casida(gap_ks, m_ks, f_ad, c, w)
motion = linearized_motion(h_ks, np.array([1.0, -1.0]), f_ad, c, w)
assert len(motion) == 2 and np.allclose(motion, pole_ad, atol=1e-6)
assert np.max(abs(pole_ad - om[:2])) < 0.05

# three sites and two modes: two pairs plus two modes
h3 = np.array([[0.0, -0.8, 0.0], [-0.8, 0.3, -0.8], [0.0, -0.8, 0.9]])
x3 = np.array([-1.0, 0.2, 1.0])
c3, w3 = np.array([0.3, 0.2]), np.array([1.5, 2.5])
e3, u3 = np.linalg.eigh(h3)
pole3 = casida(e3[1:] - e3[0], u3[:, 1:].T @ (x3 * u3[:, 0]), 0.1, c3, w3)
motion3 = linearized_motion(h3, x3, 0.1, c3, w3)
assert len(motion3) == 4 and np.allclose(motion3, pole3, atol=1e-6)

# sums of adiabatic frequencies are not the second-rung states
sums = np.array([2 * pole_ad[0], pole_ad.sum(), 2 * pole_ad[1]])
mismatch = np.array([np.min(abs(sums - x)) for x in om[2:4]])
assert np.all(mismatch > 0.03)

# ---------- weak-coupling laws ----------
s_bare = -v / np.hypot(t, v)
m_bare = np.sqrt(1 - s_bare**2)
weak = exact(t, v, w, 0.01)["om"]
split1, split2 = weak[1] - weak[0], weak[3] - weak[2]
assert abs(split1 / (2 * 0.01 * m_bare) - 1) < 2e-3
assert abs(split2 / split1 - np.sqrt(2)) < 2e-3


def rung2_law(coupling):
    return (coupling * s_bare * m_bare / w)**2


weak2 = np.sum(exact(t, v, w, 0.02)["ms"][2:4]**2)
assert abs(weak2 / rung2_law(0.02) - 1) < 0.01

# symmetric dimer: second rung dark by parity, third rung bright
sym = exact(w / 2, 0.0, w, g)
dark = max(np.max(abs(sym["ms"][2:4])), np.max(abs(sym["mq"][2:4])))
assert dark < 1e-9
sym_w3 = np.sum(sym["ms"][4:6]**2)
g_small = 0.05
small_w3 = np.sum(exact(w / 2, 0.0, w, g_small)["ms"][4:6]**2)
assert abs(small_w3 / (g_small**4 / (8 * w**4)) - 1) < 0.02

# ---------- poles of the exact kernel ----------
zeros = np.array([brentq(chi, om[k] + 1e-9, om[k + 1] - 1e-9, xtol=1e-13)
                  for k in range(3)])
slope = np.array([-np.sum(2 * om * wt / (z**2 - om**2)**2) for z in zeros])
res = -1 / slope
assert abs(zeros[0] - w) < 1e-8 and abs(res[0] - c**2) < 1e-6
assert abs(f_xc(w + 1e-4) - f_xc(w - 1e-4)) < 1e-2  # no kernel pole at w
for z in zeros[1:]:
    assert f_xc(z + 1e-5) > 1 and f_xc(z - 1e-5) < -1

# enlarged matrix: pair, mode and two kernel poles
pair_sq = S_exact * (np.sum(res / zeros**2) - 1 / chi(0.0))
big = np.diag(np.concatenate([[pair_sq], zeros**2]))
big[0, 1:] = big[1:, 0] = np.sqrt(S_exact * res)
restored = np.sqrt(np.linalg.eigvalsh(big))
assert np.max(abs(restored - om[:4])) < 5e-3

# ---------- coupling in atomic units and as a mode volume ----------
hartree = const.physical_constants["Hartree energy in eV"][0]
bohr = const.physical_constants["Bohr radius"][0] * 1e10
lam = 2 * (g / hartree) / (a_ang / bohr) * np.sqrt(2 * hartree / w)
vol = 4 * np.pi / lam**2 * bohr**3
field = np.sqrt(w * const.e / (2 * const.epsilon_0 * vol * 1e-30))
assert abs(field * a_ang * 1e-10 / 2 - g) < 1e-6
self_energy = lam**2 * (a_ang / bohr)**2 / 8 * hartree
assert abs(self_energy - g**2 / w) < 1e-8


def row(values, digits=4):
    return "  ".join(f"{x:.{digits}f}" for x in values)


print(f"hopping t, site potential v, mode energy w: {t}, {v}, {w} eV")
print(f"coupling g: {g} eV; site distance a: {a_ang} angstrom")
print(f"bare gap: {2*np.hypot(t, v):.4f} eV; bare s: {s_bare:.4f}")
print(f"lambda: {lam:.5f} atomic units; mode volume: {vol:.0f} angstrom^3")
print(f"constant dipole self-energy: {self_energy:.4f} eV")
print(f"exact s: {s0:.5f}; exact <sx>: {ex['sx']:.5f}")
print(f"KS potential v_s: {vs:.5f} eV; KS gap: {gap_ks:.5f} eV")
print(f"KS squared transition moment: {m_ks**2:.5f}")
print(f"xc potential: {v_xc(ex, v):.6f} eV")
print(f"adiabatic kernel, finite difference: {f_ad:.6f} eV")
print(f"adiabatic kernel, sum over states: {f_xc(0.0):.6f} eV")
print(f"number of exact excitations below 5 eV: {n_exact}")
print(f"exact excitations 1-4: {row(om[:4])} eV")
print(f"exact excitations 5-6: {row(om[4:6])} eV")
print(f"exact sz weights 1-4: {row(wt[:4], 6)}")
print(f"Casida poles, f = 0: {row(pole_0)} eV")
print(f"Casida poles, exact adiabatic f: {row(pole_ad)} eV")
print(f"adiabatic minus exact, two polaritons: {row(pole_ad-om[:2], 5)} eV")
print(f"linearized motion, dimer: {row(motion)} eV")
print(f"three sites, two modes, pole count: {len(motion3)}")
print(f"three sites, two modes, poles: {row(pole3)} eV")
print(f"sums of two Casida poles: {row(sums)} eV")
print(f"distance of exact states 3, 4 to nearest sum: {row(mismatch)} eV")
print(f"exact splitting, rung 1: {om[1]-om[0]:.4f} eV")
print(f"exact splitting, rung 2: {om[3]-om[2]:.4f} eV")
print(f"splitting ratio at g = 0.01 eV: {split2/split1:.5f}")
print(f"rung-2 weight, exact: {wt[2:4].sum():.6f}")
print(f"rung-2 weight, leading law: {rung2_law(g):.6f}")
print(f"rung-2 weight, exact/law at g = 0.02 eV: {weak2/rung2_law(0.02):.5f}")
missing = np.sum(2 * om[2:] * wt[2:]) / S_exact
print(f"strength share of all states above the polaritons: {100*missing:.3f} %")
print(f"strength S, exact and KS: {S_exact:.5f}, {S_ks:.5f} eV")
print(f"symmetric dimer, largest rung-2 moment below 1e-9: {dark < 1e-9}")
print(f"symmetric dimer, rung-3 weight: {sym_w3:.3e}")
print(f"symmetric dimer, rung-3 leading law: {g**4/(8*w**4):.3e}")
print(f"zeros of chi: {row(zeros, 5)} eV")
print(f"kernel poles: {row(zeros[1:], 5)} eV")
print(f"kernel pole residues: {row(res[1:], 5)} eV^3")
print(f"exact kernel at the mode energy: {f_xc(w+1e-4):.5f} eV")
print(f"restored excitations, 4x4 matrix: {row(restored)} eV")
print(f"largest restoration error: {np.max(abs(restored-om[:4])):.2e} eV")
print("ALL CHECKS PASSED")
```

Running it gives:

```
hopping t, site potential v, mode energy w: 0.8, 0.6, 2.0 eV
coupling g: 0.2 eV; site distance a: 4.0 angstrom
bare gap: 2.0000 eV; bare s: -0.6000
lambda: 0.01014 atomic units; mode volume: 18095 angstrom^3
constant dipole self-energy: 0.0200 eV
exact s: -0.60576; exact <sx>: 0.79168
KS potential v_s: 0.60908 eV; KS gap: 2.01095 eV
KS squared transition moment: 0.63305
xc potential: -0.015151 eV
adiabatic kernel, finite difference: 0.019189 eV
adiabatic kernel, sum over states: 0.019189 eV
number of exact excitations below 5 eV: 4
exact excitations 1-4: 1.8411  2.1585  3.7771  4.2221 eV
exact excitations 5-6: 5.7293  6.2695 eV
exact sz weights 1-4: 0.328306  0.302268  0.001615  0.000839
Casida poles, f = 0: 1.8394  2.1588 eV
Casida poles, exact adiabatic f: 1.8457  2.1648 eV
adiabatic minus exact, two polaritons: 0.00451  0.00627 eV
linearized motion, dimer: 1.8457  2.1648 eV
three sites, two modes, pole count: 4
three sites, two modes, poles: 1.2462  1.5520  2.4407  2.5028 eV
sums of two Casida poles: 3.6913  4.0104  4.3296 eV
distance of exact states 3, 4 to nearest sum: 0.0858  0.1075 eV
exact splitting, rung 1: 0.3174 eV
exact splitting, rung 2: 0.4450 eV
splitting ratio at g = 0.01 eV: 1.41419
rung-2 weight, exact: 0.002454
rung-2 weight, leading law: 0.002304
rung-2 weight, exact/law at g = 0.02 eV: 1.00064
strength share of all states above the polaritons: 0.772 %
strength S, exact and KS: 2.53337, 2.54606 eV
symmetric dimer, largest rung-2 moment below 1e-9: True
symmetric dimer, rung-3 weight: 1.291e-05
symmetric dimer, rung-3 leading law: 1.250e-05
zeros of chi: 2.00000  3.77055  4.21762 eV
kernel poles: 3.77055  4.21762 eV
kernel pole residues: 0.20023  0.20248 eV^3
exact kernel at the mode energy: 0.00236 eV
restored excitations, 4x4 matrix: 1.8412  2.1586  3.7771  4.2221 eV
largest restoration error: 5.14e-05 eV
ALL CHECKS PASSED
```
